**Side-coupled defect on a uniform chain: transmission zero and width**

For chain hopping \(-t\), defect energy \(\epsilon_d\) and defect coupling \(v\) to one site, the transmission is \(T=(E-\epsilon_d)^2(4t^2-E^2)/[(E-\epsilon_d)^2(4t^2-E^2)+v^4]\), which vanishes at \(E=\epsilon_d\) inside the band. At band centre the full width between the inner points with \(T=1/2\) is \(W=2[\sqrt{t^2+v^2/2}-\sqrt{t^2-v^2/2}]\). The program asserts that the transmission formula agrees with direct wave matching for several defect energies and couplings, and with wave packets on a finite chain that uses no lead self-energy. It also asserts the lead Green function by iteration, the width by root search, and the decay rate of an occupied defect within 3 percent. For \(t=1\) eV and \(v=0.4\) eV the output gives \(W=0.1601\) eV and a defect lifetime of 4.1 fs. Further assertions cover the low-temperature conductance law, the shift of the zero by a second coupling, the transmission left by escape, and the half occupation of the defect. The output shows a dip conductance of 0.18 conductance quanta at 300 K, and a first-order repulsion shift of about three dip widths for a repulsion of 1 eV. This first-order value keeps the defect occupation fixed at one half per spin. It is a large overestimate, because the defect empties as its level rises.

## Numerical verification

```python
"""
Side-coupled defect orbital on a uniform chain: transmission zero and width.

Result under test, for chain site energy 0, chain hopping -t, defect energy ed
and defect coupling v to chain site 0:
    T(E) = (E-ed)^2 (4t^2-E^2) / [(E-ed)^2 (4t^2-E^2) + v^4],  T(ed) = 0,
and for ed = 0 the full width between the inner points with T = 1/2 is
    W = 2 [sqrt(t^2 + v^2/2) - sqrt(t^2 - v^2/2)],  close to v^2/t.
Energies are in eV; k is the phase per site, E = -2 t cos k.
w: extra coupling of the defect to site 1; eta: escape width of the defect;
U: repulsion of two electrons on the defect.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

t, v, ed = 1.0, 0.4, 0.0
w, eta, U = 0.04, 0.01, 1.0
kB = constants.k / constants.e
hbar_eV_fs = constants.hbar / constants.e * 1e15
G0 = constants.physical_constants["conductance quantum"][0]


def T_formula(E, ed=ed, v=v):
    a = (E - ed)**2 * (4*t**2 - E**2)
    return a / (a + v**4)


def match_waves(E, ed=ed, v=v, w=0.0):
    """Solve the site equations for r, psi0, tau and defect amplitude d."""
    p = np.exp(1j*np.arccos(-E/(2*t)))
    A = np.array([[E*p + t*p**2, t, 0, 0],
                  [t*p, E, t*p, -v],
                  [0, t, E*p + t*p**2, -w],
                  [0, -v, -w*p, E - ed]], dtype=complex)
    b = np.array([-(E/p + t/p**2), -t/p, 0, 0], dtype=complex)
    return np.linalg.solve(A, b)


def T_match(E, **kw):
    return abs(match_waves(E, **kw)[2])**2


# Transmission formula against direct wave matching, several defects
for level in (0.0, 0.7, -1.3, 2.5):
    for coupling in (0.2, 0.4, 1.5):
        for E in (-1.9, -0.6, 0.03, 0.5, 1.4):
            assert abs(T_match(E, ed=level, v=coupling)
                       - T_formula(E, level, coupling)) < 1e-11

# Exact zero at the defect energy, with total reflection and a filled defect
for level in (0.0, 0.7, -1.3):
    r, psi0, tau, d = match_waves(level, ed=level)
    k = np.arccos(-level/(2*t))
    assert abs(tau) < 1e-13 and abs(psi0) < 1e-13 and abs(r + 1) < 1e-12
    assert abs(d + 2j*t*np.sin(k)/v) < 1e-11
d_at_zero = abs(match_waves(ed)[3])

# A defect level outside the band leaves no zero in the band interior
assert min(T_match(E, ed=2.5) for E in np.linspace(-1.9, 1.9, 381)) > 0.5

# Lead Green function by iteration with a small imaginary energy
E_test, small = 0.05, 1e-4
g = 0j
for _ in range(200000):
    g = 1/(E_test + 1j*small - t**2*g)
k = np.arccos(-E_test/(2*t))
assert abs(g + np.exp(1j*k)/t) < 1e-3       # error is of order small/t
sigma = t**2*g
gamma = -2*sigma.imag
G = np.linalg.inv(np.array([[E_test - 2*sigma, -v], [-v, E_test - ed]]))
assert abs(gamma**2*abs(G[0, 0])**2 - T_formula(E_test)) < 5e-3

# Width from root search on the wave-matching result
W = 2*(np.sqrt(t**2 + v**2/2) - np.sqrt(t**2 - v**2/2))
W_lead = v**2/t
E_half = brentq(lambda E: T_match(E) - 0.5, 1e-6, 1.0, xtol=1e-14)
E_outer = brentq(lambda E: T_match(E) - 0.5, 1.5, 1.99999, xtol=1e-14)
assert abs(2*E_half - W) < 1e-10
assert abs(E_outer - np.sqrt(t**2 + v**2/2)
           - np.sqrt(t**2 - v**2/2)) < 1e-10
# The next term in v; the remainder is of relative order (v/t)^8
assert abs((2*E_half/W_lead - 1)/(v**4/(32*t**4)) - 1) < 0.01

# Largest transmission, and loss of the half-transmission points at large v
grid = np.linspace(-1.999, 1.999, 4001)
T_grid = np.array([T_match(E) for E in grid])
T_max = T_grid.max()
assert abs(T_max - 4*t**4/(4*t**4 + v**4)) < 1e-6
assert abs(abs(grid[T_grid.argmax()]) - np.sqrt(2)*t) < 2e-3
strong = max(T_match(E, v=1.5) for E in grid)
assert strong < 0.5 and max(T_match(E, v=1.4) for E in grid) > 0.5

# Long finite chain with the defect: no lead self-energies are used
N, centre, spread = 1601, 800, 60.0
H = np.zeros((N + 1, N + 1))
i = np.arange(N - 1)
H[i, i + 1] = H[i + 1, i] = -t
H[N, N] = ed
H[N, centre] = H[centre, N] = v
energy, states = np.linalg.eigh(H)
site = np.arange(N)
packet_T = []
for E_mean in (0.0, W/2):
    k0 = np.arccos(-E_mean/(2*t))
    start = np.exp(-(site - 400)**2/(4*spread**2) + 1j*k0*site)
    start /= np.linalg.norm(start)
    coeff = states[:N].T @ start
    end = states @ (np.exp(-1j*energy*400.0/t)*coeff)
    passed = np.sum(abs(end[centre + 1:N])**2)
    weight = abs(np.fft.fft(start))**2/N
    E_k = -2*t*np.cos(2*np.pi*np.fft.fftfreq(N))
    assert abs(passed - np.sum(weight*T_formula(E_k))) < 1e-6
    packet_T.append(passed)
    if E_mean == 0.0:
        mean = np.sum(weight*E_k)
        packet_dE = np.sqrt(np.sum(weight*(E_k - mean)**2))

# Decay of an electron placed on the defect; time in units of hbar/eV
times = np.linspace(5, 25, 401)
stay = abs(np.exp(-1j*np.outer(times, energy)) @ states[N]**2)**2
rate = -np.polyfit(times, np.log(stay), 1)[0]
# Band-edge oscillations and finite v/t limit the pure exponential law
assert abs(rate/W_lead - 1) < 0.03

# Defect occupation per spin at half filling, and first-order repulsion shift
occupation = np.sum(states[N, :(N + 1)//2]**2)
assert abs(occupation - 0.5) < 1e-9
shift_U = U*occupation


# Linear conductance at the dip, in conductance quanta
def thermal(temp):
    kT = kB*temp
    return quad(lambda u: T_match(ed + u*kT)/(4*np.cosh(u/2)**2),
                -40, 40, points=[0], limit=200)[0]


G300, G4 = thermal(300.0), thermal(4.0)
G4_law = np.pi**2/3*(2*t*kB*4.0/v**2)**2
assert abs(G4/G4_law - 1) < 1e-3

# Second coupling moves the zero; escape from the defect fills it
shift_w = v*w/t
assert T_match(ed + shift_w, w=w) < 1e-24
assert T_match(ed, w=w) > 1e-3
T_escape = T_match(ed, ed=ed - 0.5j*eta)
assert abs(T_escape - (eta/(eta + W_lead))**2) < 1e-12

print(f"Hopping t = {t:.2f} eV")
print(f"Defect coupling v = {v:.2f} eV")
print(f"Defect energy ed = {ed:.2f} eV")
print(f"Band edges = -{2*t:.2f} and +{2*t:.2f} eV")
for E in (0.0, 0.04, 0.08, 0.16, 0.40, 1.00):
    print(f"T at E = {E:.2f} eV: {T_match(E):.5f}")
print(f"|defect amplitude| at the zero = {d_at_zero:.3f}")
print(f"Exact full width W = {W:.6f} eV = {1000*W:.3f} meV")
print(f"Width from root search = {2*E_half:.6f} eV")
print(f"Leading width v^2/t = {W_lead:.6f} eV")
print(f"Relative excess of W over v^2/t = {W/W_lead-1:.2e}")
print(f"Outer half-transmission points = +/-{E_outer:.5f} eV")
print(f"Largest T in band = {T_max:.5f}")
print(f"Energy of largest T = +/-{np.sqrt(2)*t:.4f} eV")
print(f"Largest v with T = 1/2 points = {np.sqrt(2)*t:.4f} eV")
print(f"Largest T for v = 1.50 eV: {strong:.4f}")
print(f"Packet energy spread (rms) = {packet_dE:.4f} eV")
print(f"Packet transmission, mean E = 0: {packet_T[0]:.5f}")
print(f"Packet transmission, mean E = W/2: {packet_T[1]:.5f}")
print(f"Fitted defect decay rate times hbar = {rate:.4f} eV")
print(f"Defect lifetime hbar t/v^2 = {hbar_eV_fs/W_lead:.3f} fs")
print(f"Thermal energy kT at 300 K = {kB*300:.5f} eV")
print(f"Dip conductance at 300 K = {G300:.4f} G0")
print(f"Conductance quantum G0 = {G0*1e6:.3f} uS")
print(f"Dip conductance at 300 K = {G300*G0*1e6:.2f} uS")
print(f"Dip conductance at 4 K = {G4:.3e} G0")
print(f"Low-temperature law at 4 K = {G4_law:.3e} G0")
print(f"Second coupling w = {w:.3f} eV")
print(f"Shift of the zero by w = {shift_w:.4f} eV")
print(f"Escape width eta = {eta:.3f} eV")
print(f"T at the dip with escape = {T_escape:.5f}")
print(f"Repulsion U (rough) = {U:.2f} eV")
print(f"Defect occupation per spin = {occupation:.4f}")
print(f"First-order level shift = {shift_U:.3f} eV")
print(f"Level shift divided by W = {shift_U/W:.2f}")
print("OK")
```

Printed output:

```
Hopping t = 1.00 eV
Defect coupling v = 0.40 eV
Defect energy ed = 0.00 eV
Band edges = -2.00 and +2.00 eV
T at E = 0.00 eV: 0.00000
T at E = 0.04 eV: 0.19994
T at E = 0.08 eV: 0.49960
T at E = 0.16 eV: 0.79897
T at E = 0.40 eV: 0.96000
T at E = 1.00 eV: 0.99154
|defect amplitude| at the zero = 5.000
Exact full width W = 0.160128 eV = 160.128 meV
Width from root search = 0.160128 eV
Leading width v^2/t = 0.160000 eV
Relative excess of W over v^2/t = 8.02e-04
Outer half-transmission points = +/-1.99840 eV
Largest T in band = 0.99364
Energy of largest T = +/-1.4142 eV
Largest v with T = 1/2 points = 1.4142 eV
Largest T for v = 1.50 eV: 0.4414
Packet energy spread (rms) = 0.0167 eV
Packet transmission, mean E = 0: 0.03870
Packet transmission, mean E = W/2: 0.48991
Fitted defect decay rate times hbar = 0.1602 eV
Defect lifetime hbar t/v^2 = 4.114 fs
Thermal energy kT at 300 K = 0.02585 eV
Dip conductance at 300 K = 0.1808 G0
Conductance quantum G0 = 77.481 uS
Dip conductance at 300 K = 14.01 uS
Dip conductance at 4 K = 6.106e-05 G0
Low-temperature law at 4 K = 6.108e-05 G0
Second coupling w = 0.040 eV
Shift of the zero by w = 0.0160 eV
Escape width eta = 0.010 eV
T at the dip with escape = 0.00346
Repulsion U (rough) = 1.00 eV
Defect occupation per spin = 0.5000
First-order level shift = 0.500 eV
Level shift divided by W = 3.12
OK
```
